\section*{How the Fermi level peaks and recrosses a donor level}

\textbf{Premises.} Donors of density $N_d$ lie $E_d$ below $E_c$. Acceptors, all ionized, have density $N_a=KN_d$ with $0<K<1$. Here $g>0$ is the neutral-to-ionized degeneracy ratio. Holes are omitted, $n=N_c e^{(E_F-E_c)/kT}$ with $n\ll N_c$, $N_c\propto T^{3/2}$, and $E_d,g$ are constant.

\subsection*{1. Count the parameters}

Set $t=kT/E_d$, $y=n/N_d$ and $A=N_c(kT=E_d)/N_d$. Neutrality, $n+N_a=N_d^+$, becomes
\begin{equation}
\frac{y(y+K)}{1-K-y}=q,\qquad q=\frac{A}{g}\,t^{3/2}e^{-1/t}.
\end{equation}
Hence $(E_F-E_c)/E_d=t\ln[y/(At^{3/2})]$ depends on $t,K,g,A$. Equivalently,
\begin{equation}
E_F=E_c-E_d+kT\ln\frac{1-K-y}{g(K+y)} .
\end{equation}

\subsection*{2. Cold and hot limits}

\textbf{Predict:} which way does $E_F$ move first on heating from $T=0$?

As $q\to0$, $y\simeq(1-K)q/K$, so
\begin{equation}
E_F\simeq E_c-E_d+kT\left[\lambda-\frac{q}{K^2}\right],\quad \lambda=\ln\frac{1-K}{gK}.
\end{equation}
It rises if $K<K_c=1/(1+g)$. As $q\to\infty$, $1-K-y\simeq(1-K)/q$, giving
\begin{equation}
E_F\simeq E_c-kT\left[\ln\frac{N_c}{(1-K)N_d}+\frac1q\right].
\end{equation}

\subsection*{3. Maximum and recrossing}

\textbf{Predict:} what must balance at the maximum?

Differentiating the logarithm of the neutrality equation gives
\begin{equation}
s=\frac{d\ln n}{d\ln q}=\left[1+\frac{y}{y+K}+\frac{y}{1-K-y}\right]^{-1}.
\end{equation}
Since $d\ln q/d\ln T=E_d/kT+3/2$, $dE_F/dT=0$ requires
\begin{equation}
\ln\frac{N_c}{n}=s\left(\frac{E_d}{kT}+\frac32\right)-\frac32 .
\end{equation}
At $E_F=E_c-E_d$ a fraction $1/(1+g)$ of the donors is ionized:
\begin{equation}
N_c e^{-E_d/kT}=\frac{N_d}{1+g}-N_a .
\end{equation}
The left side increases with $T$, so for $K<K_c$ there is one crossing, $T_x>0$. $E_F$ leaves the donor level upward and returns at $T_x$; a maximum lies between.

For $K\ge K_c$, $y>0$ keeps $E_F$ below the donor level at $T>0$. At fixed $E_F$, heating then raises $n$ and lowers $N_d^+$. Raising $E_F$ does the same, so neutrality forces $E_F$ to fall monotonically.

\subsection*{4. Scaling and crossovers}

The equation $At^{3/2}e^{-1/t}=c$ has the solution
\begin{equation}
\frac1{\tau(c)}=\frac32\,W\!\left[\frac23\left(\frac Ac\right)^{2/3}\right],
\end{equation}
with $W$ the principal Lambert function. Recrossing has $c=K_c-K$.

\begin{itemize}
\item \textbf{Large $A/c$:} $1/\tau\simeq L-\frac32\ln L$, $L=\ln(A/c)$. This covers dilute doping and, for $T_x$, $K\to K_c$ from below.
\item \textbf{Small $A/c$:} $1/\tau\to0$. At recrossing $n/N_c=e^{-1/\tau}\to1$, which violates $n\ll N_c$.
\item \textbf{Small $K$:} for $K^2\ll q\ll1$, $y\simeq\sqrt q-(K+q)/2$. Crossover markers are $q=K^2$ ($c=gK^2$) and $q=1$ ($c=g$).
\item \textbf{$K\to1$ at fixed $q$:} with $d=1-K$, $y\simeq qd/(1+q)+qd^2/(1+q)^3$.
\item \textbf{Degeneracy ratio:} $K_c\simeq1-g$ for small $g$ and $1/g-1/g^2$ for large $g$.
\end{itemize}

\textbf{Predict:} where does the maximum go as $A\to\infty$ at fixed $K<K_c$? Differentiating the cold expansion gives
\begin{equation}
q\left(\frac1t+\frac52\right)\simeq\lambda K^2 ,
\end{equation}
so $t\to0$ and $q/K^2\to0$, consistent with that expansion.

\subsection*{5. Numbers for a GaP:S model}

Given: $E_d=$ 0.107 eV, $N_d=$ 10¹⁷ cm$^{-3}$, $K=$ 0.1. Assumed: $g=$ 2 and a density-of-states mass, all valleys included, of 1 $m_e$. With $N_c=2(2\pi mkT/h^2)^{3/2}$, $A=$ 2110.

\begin{center}
\begin{tabular}{lr}
Threshold $K_c$ & 0.333\\
Maximum & 126 K\\
Maximum, large-$A$ estimate & 122 K\\
Height above donor level & 14.7 meV\\
Marker $q=K^2$ & 148 K\\
Recrossing $T_x$ & 196 K\\
Marker $q=1$ & 267 K
\end{tabular}
\end{center}

The ratio $n/N_c$ is 2.01 × 10⁻⁴ at the maximum and 0.00176 at recrossing, both below one hundredth. At fixed $K$, heavier doping lowers $A$ and therefore raises $T_x$.